# Hop length from the high-field slope of a leakage current: a program that tests the result

```python
# Result under test: hopping over symmetric barriers with a rigid midpoint summit
#   J = 2 q n a nu exp(-Ea/kT) sinh(q a F / 2kT),
# whose natural-log slope at high local field F tends to q a / 2kT.
# q: carrier charge, n: carrier density, a: hop length along the field,
# nu: attempt rate including electron transfer, Ea: zero-field barrier.
# Energies are in eV, lengths in nm, fields in MV/cm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import norm

EV_PER_NM_MVCM = 1e-9 * 1e8       # energy q*a*F for 1 nm and 1 MV/cm
k_eV = const.k / const.e
temperature = 300.0
kT = k_eV * temperature
measured_slope = 1.93             # natural log, per MV/cm
window = np.linspace(1.5, 2.5, 11)
mid_field = 2.0

# Rough inputs in the regime of trap-rich hafnia
barrier = 0.60
trap_depth = 2.0
mass_ratio = 0.20
lattice_rate = 1e13               # 1/s
density_cm3 = 1e18
film_nm = 10.0
static_permittivity = 30.0
optical_permittivity = 4.5
breakdown_field = 4.0
spacing_spread = 0.10             # nm
energy_spread = 0.05              # eV

hop = 2 * kT * measured_slope / EV_PER_NM_MVCM


def exact_slope(length, field):
    beta = length * EV_PER_NM_MVCM / (2 * kT)
    return beta / np.tanh(beta * field)


hop_coth = brentq(lambda x: exact_slope(x, mid_field) - measured_slope, 0.3, 3)
decay = np.sqrt(2 * mass_ratio * const.m_e * trap_depth * const.e) / const.hbar * 1e-9
overlap = np.exp(-2 * decay * hop)
attempt = lattice_rate * overlap
zero_rate = attempt * np.exp(-barrier / kT)


def formula_current(field):
    """Current density in A/cm2 from the derived law."""
    argument = hop * field * EV_PER_NM_MVCM / (2 * kT)
    return 2 * const.e * density_cm3 * hop * 1e-7 * zero_rate * np.sinh(argument)


def summit_rates(field, summit, thermal):
    """Rates relative to zero field, from a numerical search for the summit."""
    drop = hop * field * EV_PER_NM_MVCM
    x = np.linspace(0, 1, 2001)
    energy = np.interp(x, [0, summit, 1], [0, barrier, 0]) - drop * x
    top = energy.max()
    return (np.exp(-(top - energy[0] - barrier) / thermal),
            np.exp(-(top - energy[-1] - barrier) / thermal))


def packet(field, summit=0.5, thermal=kT):
    """Drift (sites per unit time) and variance growth of an evolving packet."""
    forward, backward = summit_rates(field, summit, thermal)
    sites, start = 161, 70
    generator = (np.diag(np.full(sites - 1, forward), -1)
                 + np.diag(np.full(sites - 1, backward), 1))
    generator -= np.diag(generator.sum(axis=0))
    duration = 20 / max(forward, backward)
    probability = expm(generator * duration)[:, start]
    position = np.arange(sites) - start
    mean = probability @ position
    variance = probability @ position**2 - mean**2
    return mean / duration, variance / duration


# Drift of the packet against the hyperbolic sine, low to high field
for field in [0.05, 0.3, 0.8, 1.5, 2.5]:
    simulated = (const.e * density_cm3 * hop * 1e-7 * zero_rate
                 * packet(field)[0])
    assert abs(simulated / formula_current(field) - 1) < 1e-6

# Low-field mobility against the diffusion of a packet without field
diffusion = 0.5 * packet(0.0)[1] * (hop * 1e-7)**2 * zero_rate     # cm2/s
mobility_einstein = diffusion / kT                                 # cm2/Vs
weak = 0.01
mobility_drift = packet(weak)[0] * hop * 1e-7 * zero_rate / (weak * 1e6)
assert abs(mobility_drift / mobility_einstein - 1) < 2e-4


def fitted_slope(summit=0.5, thermal=kT):
    logs = [np.log(packet(field, summit, thermal)[0]) for field in window]
    return np.polyfit(window, logs, 1)[0]


# Slope read from simulated data returns the input slope; the small excess
# is the backward hopping that remains in the window
slope_window = fitted_slope()
assert abs(slope_window / measured_slope - 1) < 5e-3
slope_off_centre = fitted_slope(summit=0.3)
assert abs(slope_off_centre / (0.3 * hop * EV_PER_NM_MVCM / kT) - 1) < 1e-2
hot_temperature = 358.15
slope_hot = fitted_slope(thermal=k_eV * hot_temperature)
assert abs(slope_hot * hot_temperature / (measured_slope * temperature) - 1) < 1e-2

# Curved lattice energies: barrier from the numerical crossing of parabolas
reorganization = 4 * barrier


def crossing_barrier(drop):
    difference = lambda x: (reorganization * x**2
                            - reorganization * (x - 1)**2 + drop)
    return reorganization * brentq(difference, -1, 2, xtol=1e-14)**2


for drop in [-0.3, -0.1, 0.05, 0.2, 0.4]:
    expansion = barrier - drop / 2 + drop**2 / (16 * barrier)
    assert abs(crossing_barrier(drop) - expansion) < 1e-10


def log_slope(current, field, step=0.01):
    return (np.log(current(field + step)) - np.log(current(field - step))) / (2 * step)


def many_hop_current(field, curved, longest):
    """Relative current with hops over 1..longest spacings."""
    total = 0.0
    for m in range(1, longest + 1):
        drop = m * hop * field * EV_PER_NM_MVCM
        if curved:
            up, down = crossing_barrier(drop), crossing_barrier(-drop)
        else:
            up, down = barrier - drop / 2, barrier + drop / 2
        total += m * np.exp(-2 * decay * (m - 1) * hop) * (
            np.exp(-up / kT) - np.exp(-down / kT))
    return total


base_slope = log_slope(formula_current, mid_field)
assert abs(base_slope / exact_slope(hop, mid_field) - 1) < 1e-4


def shift_percent(curved, longest):
    value = log_slope(lambda f: many_hop_current(f, curved, longest), mid_field)
    return 100 * (value / base_slope - 1)


shift_curved = shift_percent(True, 1)
shift_long = shift_percent(False, 8)
shift_both = shift_percent(True, 8)
mid_drop = hop * mid_field * EV_PER_NM_MVCM
assert abs(shift_curved + 100 * mid_drop / (4 * barrier)) < 0.05
assert abs(shift_long - shift_percent(False, 6)) < 0.01


def ring_current(field, spacing, energy):
    """Steady current on a disordered ring, from its master equation."""
    size = len(spacing)
    gain = spacing * field * EV_PER_NM_MVCM - (np.roll(energy, -1) - energy)
    transfer = np.exp(-2 * decay * (spacing - hop))
    up = transfer * np.exp(gain / (2 * kT))
    down = transfer * np.exp(-gain / (2 * kT))
    here = np.arange(size)
    following = (here + 1) % size
    generator = np.zeros((size, size))
    generator[following, here] += up
    generator[here, following] += down
    generator -= np.diag(generator.sum(axis=0))
    generator[0] = 1.0
    right = np.zeros(size)
    right[0] = 1.0
    p = np.linalg.solve(generator, right)
    return p[0] * up[0] - p[1] * down[0]


size = 200
quantiles = norm.ppf((np.arange(size) + 0.5) / size)
shuffled = np.random.default_rng(1).permutation(quantiles)
equal_spacing = np.full(size, hop)
no_energy = np.zeros(size)


def ring_shift(field, spacing, energy):
    slope = log_slope(lambda f: ring_current(f, spacing, energy), field)
    return 100 * (slope / exact_slope(hop, field) - 1)


assert abs(ring_shift(mid_field, equal_spacing, no_energy)) < 0.01
shift_spacing = ring_shift(mid_field, hop + spacing_spread * shuffled, no_energy)
# Slow bonds carry the weight: Gaussian estimate of the shift of the mean hop
weight = 2 * decay - mid_field * EV_PER_NM_MVCM / (2 * kT)
assert abs(shift_spacing / 100 * hop - spacing_spread**2 * weight) < 3e-3
shift_energy = ring_shift(mid_field, equal_spacing, energy_spread * shuffled)
shift_energy_high = ring_shift(6.0, equal_spacing, energy_spread * shuffled)
assert abs(shift_energy_high) < min(1.0, abs(shift_energy))

# Other neglected effects
occupation = density_cm3 * (hop * 1e-7)**3
charge_field = (const.e * density_cm3 * 1e6 * film_nm * 1e-9
                / (const.epsilon_0 * static_permittivity) / 1e8)
lowering = np.sqrt(const.e * mid_field * 1e8
                   / (np.pi * const.epsilon_0 * optical_permittivity))
escape_ratio = (np.exp(-(trap_depth - lowering) / kT)
                / (overlap * np.exp(-(barrier - mid_drop / 2) / kT)))
assert occupation < 0.01 and escape_ratio < 1e-3
assert window[-1] < breakdown_field and mid_drop / 2 < barrier

print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"measured natural-log slope: {measured_slope:.2f} per MV/cm")
print(f"hop, high-field limit: {hop:.4f} nm")
print(f"hop, coth slope at 2 MV/cm: {hop_coth:.4f} nm")
print(f"hop change for slope change 0.005: {hop*0.005/measured_slope:.4f} nm")
print(f"hop if whole qaF were in exponent: {hop/2:.3f} nm")
print(f"hop if slope were decimal: {hop*np.log(10):.3f} nm")
print(f"crossover field 2kT/qa: {2*kT/(hop*EV_PER_NM_MVCM):.3f} MV/cm")
print(f"field window: {window[0]:.1f} to {window[-1]:.1f} MV/cm")
print(f"simulated slope in window: {slope_window:.4f} per MV/cm")
print(f"slope, summit at 0.3 of hop: {slope_off_centre:.3f} per MV/cm")
print(f"energy drop qaF at 2 MV/cm: {mid_drop:.4f} eV")
print(f"sinh argument at 2 MV/cm: {mid_drop/(2*kT):.3f}")
print(f"backward/forward rate at 2 MV/cm: {np.exp(-mid_drop/kT):.2e}")
print(f"barrier Ea (rough): {barrier:.2f} eV")
print(f"reorganization energy: {reorganization:.2f} eV")
print(f"trap depth (rough): {trap_depth:.1f} eV")
print(f"tunnelling mass (rough): {mass_ratio:.2f} electron masses")
print(f"amplitude decay constant: {decay:.3f} per nm")
print(f"transfer factor over one hop: {overlap:.2e}")
print(f"lattice attempt rate (rough): {lattice_rate:.1e} per s")
print(f"attempt rate nu: {attempt:.2e} per s")
print(f"zero-field hop rate: {zero_rate:.3f} per s")
print(f"carrier density (chosen): {density_cm3:.1e} per cm3")
print(f"low-field mobility: {mobility_einstein:.2e} cm2/Vs")
for field in [0.1, 1.0, 2.0, 2.5]:
    print(f"current density at {field:.1f} MV/cm: {formula_current(field):.2e} A/cm2")
print(f"mid-window slope shift, curved energies: {shift_curved:+.2f} %")
print(f"mid-window slope shift in a chain, longer hops: {shift_long:+.2f} %")
print(f"mid-window slope shift in a chain, both together: {shift_both:+.2f} %")
print(f"spacing spread (chosen): {spacing_spread:.2f} nm")
print(f"mid-window slope shift in a chain, spacing spread: {shift_spacing:+.2f} %")
print(f"site-energy spread (chosen): {energy_spread:.2f} eV")
print(f"slope shift in a chain, energy spread, 2 MV/cm: {shift_energy:+.2f} %")
print(f"same, 6 MV/cm (formal limit check): {shift_energy_high:+.4f} %")
print(f"slope at {hot_temperature:.2f} K: {slope_hot:.3f} per MV/cm")
print(f"site occupation: {occupation:.2e}")
print(f"film thickness: {film_nm:.0f} nm")
print(f"static permittivity (rough): {static_permittivity:.0f}")
print(f"space-charge field difference: {charge_field:.3f} MV/cm")
print(f"optical permittivity (rough): {optical_permittivity:.1f}")
print(f"Coulomb lowering at 2 MV/cm: {lowering:.3f} eV")
print(f"band escape over the summit (no tunnelling)/hop rate at 2 MV/cm: {escape_ratio:.1e}")
print(f"breakdown field (rough): {breakdown_field:.1f} MV/cm")
print("PASS")
```

Output:

```
temperature: 300 K
thermal energy kT: 0.02585 eV
measured natural-log slope: 1.93 per MV/cm
hop, high-field limit: 0.9979 nm
hop, coth slope at 2 MV/cm: 0.9970 nm
hop change for slope change 0.005: 0.0026 nm
hop if whole qaF were in exponent: 0.499 nm
hop if slope were decimal: 2.298 nm
crossover field 2kT/qa: 0.518 MV/cm
field window: 1.5 to 2.5 MV/cm
simulated slope in window: 1.9326 per MV/cm
slope, summit at 0.3 of hop: 1.161 per MV/cm
energy drop qaF at 2 MV/cm: 0.1996 eV
sinh argument at 2 MV/cm: 3.860
backward/forward rate at 2 MV/cm: 4.44e-04
barrier Ea (rough): 0.60 eV
reorganization energy: 2.40 eV
trap depth (rough): 2.0 eV
tunnelling mass (rough): 0.20 electron masses
amplitude decay constant: 3.240 per nm
transfer factor over one hop: 1.55e-03
lattice attempt rate (rough): 1.0e+13 per s
attempt rate nu: 1.55e+10 per s
zero-field hop rate: 1.294 per s
carrier density (chosen): 1.0e+18 per cm3
low-field mobility: 4.99e-13 cm2/Vs
current density at 0.1 MV/cm: 8.04e-09 A/cm2
current density at 1.0 MV/cm: 1.40e-07 A/cm2
current density at 2.0 MV/cm: 9.82e-07 A/cm2
current density at 2.5 MV/cm: 2.58e-06 A/cm2
mid-window slope shift, curved energies: -8.31 %
mid-window slope shift in a chain, longer hops: +15.91 %
mid-window slope shift in a chain, both together: -1.50 %
spacing spread (chosen): 0.10 nm
mid-window slope shift in a chain, spacing spread: +2.62 %
site-energy spread (chosen): 0.05 eV
slope shift in a chain, energy spread, 2 MV/cm: +0.49 %
same, 6 MV/cm (formal limit check): +0.0000 %
slope at 358.15 K: 1.623 per MV/cm
site occupation: 9.94e-04
film thickness: 10 nm
static permittivity (rough): 30
space-charge field difference: 0.060 MV/cm
optical permittivity (rough): 4.5
Coulomb lowering at 2 MV/cm: 0.506 eV
band escape over the summit (no tunnelling)/hop rate at 2 MV/cm: 1.3e-14
breakdown field (rough): 4.0 MV/cm
PASS
```
